# Why a 100 keV electron loses energy below a dielectric's band gap: test program

```python
"""Sub-gap energy loss of a fast electron in a transparent dielectric.

Result under test: for real permittivity eps = n^2 the bulk loss probability
per length and energy is (alpha/hbar c) * (1 - 1/(beta^2 n^2)) if n*beta > 1,
else zero, although the nonretarded loss function Im(-1/eps) vanishes.
Symbols: E photon energy (eV), beta = v/c, k = E/(hbar c), kappa = k/beta,
q transverse wave number (1/nm), D = q^2 + kappa^2 - eps k^2.
Lengths are in nm; loss probabilities are per eV (and per nm in bulk).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import kv

ALPHA = const.fine_structure
HBARC = const.hbar * const.c / const.e * 1e9            # eV nm
REST = const.m_e * const.c**2 / const.e                 # eV
BEAM = 100e3                                            # eV
GAMMA = 1 + BEAM / REST
BETA = np.sqrt(1 - 1 / GAMMA**2)
PC = GAMMA * BETA * REST                                # eV

# Rough typical parameters of a silicon-nitride-like film and a resist
STRENGTH, RESONANCE, GAP = 2.9, 8.9, 5.0                # -, eV, eV
N_RESIST = 1.5
FILM = 500.0                                            # nm
Q_CUT = 10.0                                            # 1/nm, rough
DENSITY = 3.0                                           # g/cm3, rough
EXTINCTION = 1e-3                                       # assumed weak absorption
E_LOW = 1.0                                             # eV


def index(energy):
    return np.sqrt(1 + STRENGTH / (1 - (energy / RESONANCE)**2))


def bulk_law(n):
    return ALPHA / HBARC * max(0.0, 1 - 1 / (BETA * n)**2)


def direct_loss(energy, eps):
    """Nonretarded bulk loss per nm and eV with a momentum cutoff."""
    kappa = energy / (HBARC * BETA)
    return (ALPHA / (np.pi * BETA**2 * HBARC) * (-1 / eps).imag
            * np.log(1 + (Q_CUT / kappa)**2))


def quadrature_loss(energy, eps, retarded):
    """Integrate the loss kernel over u = (q/k)^2 for a damped medium."""
    k = energy / HBARC
    if retarded:
        def kernel(u):
            return ((BETA**2 - 1 / eps) / (u + 1 / BETA**2 - eps)).imag
    else:
        def kernel(u):
            return (-1 / eps / (u + 1 / BETA**2)).imag
    centre, width = eps.real - 1 / BETA**2, eps.imag
    marks = [centre - 10 * width, centre, centre + 10 * width]
    near = quad(kernel, 0, 10, points=marks, limit=500)[0]
    far = quad(lambda s: kernel(np.exp(s)) * np.exp(s),
               np.log(10), 2 * np.log(Q_CUT / k), limit=500)[0]
    return ALPHA / (np.pi * BETA**2 * HBARC) * (near + far)


def poynting_loss(energy, n, radius):
    """Light energy leaving a cylinder round the track, as photons/(nm eV)."""
    k = energy / HBARC
    kappa = k / BETA
    eps = n**2 + 1e-12j
    lam = np.sqrt(kappa**2 - eps * k**2)
    e_z = (BETA**2 - 1 / eps) * kv(0, lam * radius)
    h_phi = lam * kv(1, lam * radius)
    return (2 * radius * kappa * ALPHA / (np.pi * BETA * energy)
            * (e_z * np.conj(h_phi)).imag)


def film_work(q, k, kappa, n, thick):
    """Work integral along the trajectory, by matching fields at both faces."""
    eps, beta = n**2, k / kappa
    kz0 = np.sqrt(k**2 - q**2 + 0j)
    kz1 = np.sqrt(eps * k**2 - q**2 + 0j)
    d0 = q**2 + kappa**2 - k**2
    d1 = q**2 + kappa**2 - eps * k**2
    h_jump = -1j * q * beta * (1 / d1 - 1 / d0)
    e_jump = -1j * q * (1 / (eps * d1) - 1 / d0)
    decay, phase = np.exp(1j * kz1 * thick), np.exp(1j * kappa * thick)
    y0, y1 = kz0 / k, kz1 / (k * eps)
    m = np.zeros((len(q), 4, 4), complex)
    rhs = np.zeros((len(q), 4, 1), complex)
    # unknowns: wave before film, forward and backward in film, wave after
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = 1, -1, -decay
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = -y0, -y1, y1 * decay
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3] = decay, 1, -1
    m[:, 3, 1], m[:, 3, 2], m[:, 3, 3] = y1 * decay, -y1, -y0
    rhs[:, 0, 0], rhs[:, 1, 0] = h_jump, e_jump
    rhs[:, 2, 0], rhs[:, 3, 0] = -h_jump * phase, -e_jump * phase
    before, fwd, back, after = np.linalg.solve(m, rhs)[:, :, 0].T
    work = thick * 1j * kappa * (beta**2 - 1 / eps) / d1
    work = work - q / k * before * 1j / (kappa + kz0)
    work = work - q / k * after / phase * 1j / (kz0 - kappa)
    inside = fwd * (decay / phase - 1) / (1j * (kz1 - kappa))
    inside = inside + back * (1 / phase - decay) / (-1j * (kz1 + kappa))
    return work - q / (k * eps) * inside


NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)


def film_loss(energy, n, thick, light=1.0, panels=60, depth=0.3):
    """Loss per eV in a film; 'light' multiplies the speed of light.

    The q path dips below the real axis, away from guided-mode poles.
    """
    k = energy / (HBARC * light)
    kappa = energy / (HBARC * BETA)
    end = 1.3 * n * k
    half = end / (2 * panels)
    mids = (np.arange(panels) * 2 + 1) * half
    t = (mids[:, None] + half * NODES).ravel()
    w = np.tile(half * WEIGHTS, panels)
    q = t - 1j * depth * k * np.sin(np.pi * t / end)
    slope = 1 - 1j * depth * k * np.pi / end * np.cos(np.pi * t / end)
    total = np.sum(w * slope * q * film_work(q, k, kappa, n, thick))
    return -2 * ALPHA / (np.pi * BETA * energy) * total.real


# --- exact split of the kernel into Coulomb and transverse parts
b, e, qs, ks = sp.symbols("b e q kappa", positive=True)
K2 = qs**2 + ks**2
den = K2 - e * b**2 * ks**2
assert sp.simplify((b**2 - 1 / e) / den + 1 / (e * K2)
                   - b**2 * qs**2 / (K2 * den)) == 0

# --- vanishing absorption: direct loss dies, retarded loss stays
E_REF = 3.0
n_ref = float(index(E_REF))
damped = {}
for delta in (1e-2, 1e-4):
    eps_d = n_ref**2 + 1j * delta
    damped[delta] = (quadrature_loss(E_REF, eps_d, False),
                     quadrature_loss(E_REF, eps_d, True))
    assert abs(damped[delta][0] / direct_loss(E_REF, eps_d) - 1) < 1e-3
assert abs(damped[1e-2][0] / damped[1e-4][0] - 100) < 1
assert abs(damped[1e-4][1] / bulk_law(n_ref) - 1) < 5e-3

# --- the lost energy is found again as outgoing light, only above threshold
for n_test in (1.85, n_ref, 2.3):
    for radius in (200.0, 2000.0):
        flux = poynting_loss(E_REF, n_test, radius)
        assert abs(flux / bulk_law(n_test) - 1) < 1e-6
for n_test in (N_RESIST, 1.80):
    assert abs(poynting_loss(E_REF, n_test, 200.0)) < 1e-6 * bulk_law(n_ref)

# --- film: contour independence, no loss beyond the light line of the film
base = film_loss(E_REF, n_ref, FILM)
assert abs(film_loss(E_REF, n_ref, FILM, panels=120, depth=0.5) / base - 1) < 1e-6
k_ref = E_REF / HBARC
q_out = np.linspace(1.05, 3, 30) * n_ref * k_ref
g_out = film_work(q_out, k_ref, k_ref / BETA, n_ref, FILM)
assert np.max(np.abs(g_out.real) / np.abs(g_out)) < 1e-8

# --- film: growth with thickness gives the bulk law above threshold, 0 below
growth = {}
for energy in (2.0, 4.0):
    n_e = float(index(energy))
    for name, n_test in (("film", n_e), ("resist", N_RESIST)):
        thin, thick = (film_loss(energy, n_test, x, panels=400)
                       for x in (20e3, 40e3))
        growth[name, energy] = (thick - thin) / 20e3 / bulk_law(n_e)
    assert abs(growth["film", energy] - 1) < 0.03
    assert abs(growth["resist", energy]) < 0.03

# --- film: a hundredfold speed of light removes the loss
slow_limit = film_loss(E_REF, n_ref, FILM, light=100.0) / base
assert abs(slow_limit) < 1e-3
resist_film = film_loss(E_REF, N_RESIST, FILM)
assert resist_film > 0

# --- recoil: exact energy and momentum balance
def balance(cosine):
    photon_pc = n_ref * E_REF
    left = PC**2 - 2 * PC * photon_pc * cosine + photon_pc**2 + REST**2
    return left - (GAMMA * REST - E_REF)**2


cos_exact = brentq(balance, 0, 1, xtol=1e-14)
recoil = E_REF * (n_ref**2 - 1) / (2 * n_ref * PC)
assert abs((cos_exact - 1 / (n_ref * BETA)) / recoil - 1) < 1e-3

# --- threshold beam energy
def threshold(n):
    return REST * (1 / np.sqrt(1 - 1 / n**2) - 1)


for n_test in (n_ref, N_RESIST):
    root = brentq(lambda t: n_test * np.sqrt(1 - (1 + t / REST)**-2) - 1, 1e3, 1e6)
    assert abs(root / threshold(n_test) - 1) < 1e-8

# --- plasmon of the same oscillator, for scale
E_PL = RESONANCE * np.sqrt(1 + STRENGTH)
weight = np.pi / 2 * STRENGTH * RESONANCE**2 / E_PL
def damped_loss_function(energy, width=0.1):
    eps = 1 + STRENGTH * RESONANCE**2 / (RESONANCE**2 - energy**2 - 1j * width * energy)
    return (-1 / eps).imag


numeric = quad(damped_loss_function, 0, 200, points=[E_PL - 1, E_PL, E_PL + 1],
               limit=500)[0]
assert abs(numeric / weight - 1) < 0.01
plasmon_rate = (ALPHA / (np.pi * BETA**2 * HBARC) * weight
                * np.log(1 + (Q_CUT * HBARC * BETA / E_PL)**2))

# --- elastic scattering: screened Rutherford estimate for Si3N4
r_e = const.physical_constants["classical electron radius"][0] * 1e9
a_0 = const.physical_constants["Bohr radius"][0] * 1e9
units = DENSITY * const.N_A / (3 * 28.085 + 4 * 14.007) * 1e-21   # per nm3
tilt2_rate = 0.0
for count, z in ((3, 14), (4, 7)):
    screen = z**(1 / 3) / (0.885 * a_0 * PC / HBARC)
    moment = quad(lambda a: a**3 / (a**2 + screen**2)**2, 0, 1,
                  points=[screen])[0]
    tilt2_rate += (units * count * 2 * np.pi
                   * (2 * z * r_e / (GAMMA * BETA**2))**2 * moment)
tilt = np.sqrt(tilt2_rate * FILM)
shift = tilt / np.sqrt(2) * FILM / np.sqrt(3)
rng = np.random.default_rng(1)
steps = 200
kicks = rng.normal(0, tilt / np.sqrt(2 * steps), (8000, steps))
walk = np.cumsum(kicks, axis=1).sum(axis=1) * FILM / steps
assert abs(walk.std() / shift - 1) < 0.05
sin_ref = np.sqrt(1 - 1 / (n_ref * BETA)**2)
phase_error = n_ref * k_ref * sin_ref * shift

# --- integrated yields
photons = quad(lambda x: bulk_law(index(x)), E_LOW, GAP)[0]
energy_rate = quad(lambda x: x * bulk_law(index(x)), E_LOW, GAP)[0]
grid = np.linspace(E_LOW, GAP, 41)
film_spectrum = np.array([film_loss(x, float(index(x)), FILM) for x in grid])
film_photons = simpson(film_spectrum, x=grid)
eps_weak = (n_ref + 1j * EXTINCTION)**2

print(f"beam energy {BEAM/1e3:.0f} keV, beta {BETA:.5f}, 1/beta {1/BETA:.4f}")
print(f"momentum times c {PC/1e3:.2f} keV")
print(f"oscillator strength {STRENGTH}, resonance {RESONANCE} eV, gap {GAP} eV (rough)")
print(f"film thickness {FILM:.0f} nm, resist index {N_RESIST} (rough)")
print(f"alpha/(hbar c) {ALPHA/HBARC*1e3:.5f} per um per eV")
print("E(eV)  n  light angle(deg)  deflection(urad)  bulk loss(1/um/eV)"
      "  film loss(1/eV)  film/(bulk*thickness)")
for energy in (1.0, 2.0, 3.0, 4.0, 5.0):
    n_e = float(index(energy))
    angle = np.degrees(np.arccos(1 / (n_e * BETA)))
    bend = energy * np.sqrt(n_e**2 - 1 / BETA**2) / PC * 1e6
    film_e = film_loss(energy, n_e, FILM)
    print(f"{energy:.1f}  {n_e:.4f}  {angle:.2f}  {bend:.2f}  {bulk_law(n_e)*1e3:.5f}"
          f"  {film_e:.3e}  {film_e/(bulk_law(n_e)*FILM):.3f}")
print(f"bulk photons, {E_LOW:.0f} to {GAP:.0f} eV: {photons*1e3:.4f} per um")
print(f"bulk energy lost to light, same range: {energy_rate*1e3:.4f} eV per um")
print(f"bulk law times film thickness: {photons*FILM:.5f} losses per electron")
print(f"full film solution: {film_photons:.5f} losses per electron")
print(f"threshold beam energy, film at {E_REF:.0f} eV: {threshold(n_ref)/1e3:.1f} keV")
print(f"threshold beam energy, resist: {threshold(N_RESIST)/1e3:.1f} keV")
for delta, (plain, full) in damped.items():
    print(f"Im eps {delta:.0e} at {E_REF:.0f} eV: nonretarded {plain*1e3:.3e},"
          f" retarded {full*1e3:.3e} per um per eV")
for thick in (100.0, 2000.0, 10000.0):
    ratio = film_loss(E_REF, n_ref, thick, panels=200) / (bulk_law(n_ref) * thick)
    print(f"film/(bulk*thickness) at {E_REF:.0f} eV, {thick:.0f} nm: {ratio:.3f}")
for (name, energy), value in growth.items():
    print(f"growth 20 to 40 um, {name}, {energy:.0f} eV, over film bulk law: {value:.4f}")
print(f"resist-index film, {FILM:.0f} nm, {E_REF:.0f} eV: {resist_film:.3e} per eV")
print(f"film loss with 100-fold light speed, relative: {slow_limit:.1e}")
print(f"recoil shift of cos(angle) at {E_REF:.0f} eV: {recoil:.2e}")
print(f"extinction {EXTINCTION:.0e}: direct loss over Cherenkov loss"
      f" {direct_loss(E_REF, eps_weak)/bulk_law(n_ref):.4f}")
print(f"rms track tilt after film: {np.degrees(tilt):.1f} deg (rough)")
print(f"rms sideways shift {shift:.1f} nm, light phase error {phase_error:.2f} rad")
print(f"model plasmon energy {E_PL:.2f} eV, cutoff {Q_CUT:.0f} per nm (rough)")
print(f"model plasmon losses {plasmon_rate*1e3:.2f} per um,"
      f" mean free path {1/plasmon_rate:.0f} nm")
print(f"energy to light over energy to plasmons: {energy_rate/(plasmon_rate*E_PL):.2e}")
print("done: every assertion held")
```

Running it gives:

```
beam energy 100 keV, beta 0.54822, 1/beta 1.8241
momentum times c 334.96 keV
oscillator strength 2.9, resonance 8.9 eV, gap 5.0 eV (rough)
film thickness 500 nm, resist index 1.5 (rough)
alpha/(hbar c) 0.03698 per um per eV
E(eV)  n  light angle(deg)  deflection(urad)  bulk loss(1/um/eV)  film loss(1/eV)  film/(bulk*thickness)
1.0  1.9842  23.18  2.33  0.00573  7.356e-04  0.257
2.0  2.0135  25.05  5.09  0.00663  1.110e-03  0.335
3.0  2.0668  28.05  8.70  0.00818  1.971e-03  0.482
4.0  2.1527  32.08  13.65  0.01043  3.494e-03  0.670
5.0  2.2885  37.15  20.63  0.01349  5.692e-03  0.844
bulk photons, 1 to 5 eV: 0.0346 per um
bulk energy lost to light, same range: 0.1140 eV per um
bulk law times film thickness: 0.01730 losses per electron
full film solution: 0.00963 losses per electron
threshold beam energy, film at 3 eV: 72.9 keV
threshold beam energy, resist: 174.6 keV
Im eps 1e-02 at 3 eV: nonretarded 2.527e-04, retarded 8.429e-03 per um per eV
Im eps 1e-04 at 3 eV: nonretarded 2.527e-06, retarded 8.179e-03 per um per eV
film/(bulk*thickness) at 3 eV, 100 nm: 0.157
film/(bulk*thickness) at 3 eV, 2000 nm: 0.873
film/(bulk*thickness) at 3 eV, 10000 nm: 0.974
growth 20 to 40 um, film, 2 eV, over film bulk law: 1.0000
growth 20 to 40 um, resist, 2 eV, over film bulk law: 0.0000
growth 20 to 40 um, film, 4 eV, over film bulk law: 1.0000
growth 20 to 40 um, resist, 4 eV, over film bulk law: 0.0000
resist-index film, 500 nm, 3 eV: 9.072e-05 per eV
film loss with 100-fold light speed, relative: 7.3e-08
recoil shift of cos(angle) at 3 eV: 7.09e-06
extinction 1e-03: direct loss over Cherenkov loss 0.0128
rms track tilt after film: 8.8 deg (rough)
rms sideways shift 31.5 nm, light phase error 0.47 rad
model plasmon energy 17.58 eV, cutoff 10 per nm (rough)
model plasmon losses 6.63 per um, mean free path 151 nm
energy to light over energy to plasmons: 9.79e-04
done: every assertion held
```
